# Why half-step grid shifts cancel some egg-box harmonics and spare others: verification in Python

```python
"""Egg-box harmonics and averages over grid shifts.

Result under test: the energy E(R) of a system displaced by R against a cubic
grid of spacing h is a Fourier series with integer indices n = (n1, n2, n3).
Averaging over {0, (h/2)(1,1,1)} removes exactly the terms of odd n1+n2+n3;
averaging over 0 and the three face-centre shifts removes exactly the terms
whose indices have mixed parity. All other terms, and the mean, are unchanged.

Model: one electron in a periodic Gaussian well -depth*exp(-r^2/range^2).
Lengths are in angstrom and energies in eV.
"""
import itertools
import numpy as np
from scipy import sparse, constants
from scipy.sparse.linalg import eigsh

KINETIC = constants.hbar**2 / (2 * constants.m_e) / constants.e * 1e20
DEPTH, RANGE = 80.0, 0.7
SPACING, POINTS = 0.5, 12
BOX = SPACING * POINTS

# Shifts in units of the grid spacing
SHIFTS = {
    "none": np.array([[0, 0, 0]]) / 2,
    "x only": np.array([[0, 0, 0], [1, 0, 0]]) / 2,
    "body": np.array([[0, 0, 0], [1, 1, 1]]) / 2,
    "face": np.array([[0, 0, 0], [0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2,
}


def survives(name, n1, n2, n3):
    """Parity rule for the harmonics that an average leaves in place."""
    if name == "body":
        return (n1 + n2 + n3) % 2 == 0
    return ((n1 - n2) % 2 == 0) & ((n2 - n3) % 2 == 0)


# --- Phase sums against the parity rules, and the shortest survivors ---
shortest = {}
for name in ("none", "body", "face"):
    lengths = []
    for n in itertools.product(range(-3, 4), repeat=3):
        factor = np.mean(np.exp(2j * np.pi * SHIFTS[name] @ np.array(n)))
        if name != "none":
            assert abs(factor - float(survives(name, *n))) < 1e-12
        if any(n) and abs(factor) > 0.5:
            lengths.append(np.linalg.norm(n))
    shortest[name] = min(lengths)
assert abs(shortest["body"] - np.sqrt(2)) < 1e-12
assert abs(shortest["face"] - np.sqrt(3)) < 1e-12

# --- Fixed integrand: direct grid sums of a normalized Gaussian ---
WIDTH = 0.4
q = np.exp(-(np.pi * WIDTH / SPACING)**2)


def grid_integral(shift):
    axis = np.arange(-12, 13) * SPACING
    x, y, z = np.meshgrid(*(axis - s * SPACING for s in shift), indexing="ij")
    values = np.exp(-(x**2 + y**2 + z**2) / WIDTH**2)
    return SPACING**3 * values.sum() / (np.pi**1.5 * WIDTH**3)


integral_error = {name: np.mean([grid_integral(s) for s in SHIFTS[name]]) - 1
                  for name in ("none", "body", "face")}
leading = {"none": 6 * q, "body": 12 * q**2, "face": 8 * q**3}
for name in leading:
    # The next terms are smaller by a factor of order q (q**2 for "body")
    assert abs(integral_error[name] / leading[name] - 1) < 0.01


# --- Eigenvalue problem on a grid ---
def kinetic_3d(t):
    t = sparse.csr_matrix(t)
    one = sparse.identity(t.shape[0], format="csr")
    return (sparse.kron(sparse.kron(t, one), one)
            + sparse.kron(sparse.kron(one, t), one)
            + sparse.kron(sparse.kron(one, one), t)).tocsr()


def lowest_energy(position, kinetic, points):
    """Lowest eigenvalue; position is in angstrom."""
    axis = np.arange(points) * BOX / points
    gx, gy, gz = (sum(np.exp(-((axis - p - m * BOX) / RANGE)**2)
                      for m in range(-2, 3)) for p in position)
    well = np.einsum("i,j,k->ijk", gx, gy, gz).ravel()
    hamiltonian = kinetic - sparse.diags(DEPTH * well, format="csr")
    return eigsh(hamiltonian, k=1, which="SA", v0=well, ncv=40,
                 tol=1e-11, return_eigenvectors=False)[0]


identity = np.eye(POINTS)
second_derivative = sum(c * np.roll(identity, m, axis=0) for m, c in
                        ((-2, -1/12), (-1, 4/3), (0, -5/2), (1, 4/3), (2, -1/12)))
coarse_kinetic = kinetic_3d(-KINETIC * second_derivative / SPACING**2)


def coarse_energy(fraction):
    """Energy on the coarse grid; fraction is position / spacing."""
    return lowest_energy(np.asarray(fraction) * SPACING, coarse_kinetic, POINTS)


# Sample E(R) in one grid cell; cubic symmetry reduces the number of solves
SAMPLES = 8
cache = {}
energy = np.empty((SAMPLES,) * 3)
for idx in itertools.product(range(SAMPLES), repeat=3):
    key = tuple(sorted(min(i, SAMPLES - i) for i in idx))
    if key not in cache:
        cache[key] = coarse_energy(np.array(key) / SAMPLES)
    energy[idx] = cache[key]
coefficient = np.fft.fftn(energy).real / SAMPLES**3
index = np.rint(np.fft.fftfreq(SAMPLES, 1 / SAMPLES)).astype(int)
n1, n2, n3 = np.meshgrid(index, index, index, indexing="ij")
mean_energy = coefficient[0, 0, 0]


def series(fraction, mask):
    phase = 2 * np.pi * (n1*fraction[0] + n2*fraction[1] + n3*fraction[2])
    return np.sum(coefficient * mask * np.cos(phase))


# Generic position, not among the samples: this also tests the symmetry used
generic = np.array([0.13, -0.21, 0.34])
direct = {name: [coarse_energy(generic + s) for s in SHIFTS[name]]
          for name in ("none", "body", "face")}
period_error = abs(coarse_energy(generic + [1, 0, 0]) - direct["none"][0])
assert period_error < 1e-8
full_series = series(generic, np.ones_like(coefficient))
assert abs(full_series - direct["none"][0]) < 1e-6
average, predicted = {}, {}
for name in ("body", "face"):
    average[name] = np.mean(direct[name])
    predicted[name] = series(generic, survives(name, n1, n2, n3))
    # Agreement is required on the scale of the small surviving ripple
    ripple_here = abs(predicted[name] - mean_energy)
    assert abs(average[name] - predicted[name]) < 0.01 * ripple_here

# Peak-to-peak ripple over the sampled positions
ripple = {}
for name, shifts in SHIFTS.items():
    moved = [np.roll(energy, tuple(-np.rint(s * SAMPLES).astype(int)), (0, 1, 2))
             for s in shifts]
    ripple[name] = np.ptp(np.mean(moved, axis=0))
assert ripple["none"] > 5 * ripple["body"]
assert ripple["none"] > 5 * ripple["face"]

# --- Reference: finer grid with Fourier kinetic energy ---
FINE = 24
wave = 2 * np.pi * np.fft.fftfreq(FINE, BOX / FINE)
fine_1d = np.fft.ifft(wave[:, None]**2 * np.fft.fft(np.eye(FINE), axis=0),
                      axis=0).real
fine_kinetic = kinetic_3d(KINETIC * (fine_1d + fine_1d.T) / 2)
reference = lowest_energy(np.zeros(3), fine_kinetic, FINE)
reference_moved = lowest_energy(generic * BOX / FINE, fine_kinetic, FINE)
assert abs(reference - reference_moved) < 1e-5
bias = mean_energy - reference
assert abs(bias) > 10 * ripple["face"]

# --- Output ---
print(f"well depth: {DEPTH:.1f} eV; well range: {RANGE:.2f} angstrom")
print(f"grid spacing h: {SPACING:.2f} angstrom; points per axis: {POINTS}")
print(f"box edge: {BOX:.2f} angstrom")
print("Shortest surviving |G| in units of 2 pi/h:")
for name in shortest:
    print(f"  {name}: {shortest[name]:.4f}; same point count, simple cubic: "
          f"{len(SHIFTS[name])**(1/3):.4f}")
print(f"Gaussian integral, width w: {WIDTH:.2f} angstrom; q = {q:.4e}")
for name in leading:
    print(f"  relative error, {name}: {integral_error[name]:.4e}; "
          f"leading term: {leading[name]:.4e}")
print("Fourier coefficients of the eigenvalue:")
print(f"  mean c(000): {mean_energy:.6f} eV")
for n in ((1, 0, 0), (1, 1, 0), (1, 1, 1), (2, 0, 0)):
    print(f"  c{n}: {coefficient[n] * 1e3:.4g} meV")
print(f"Generic position R/h: {generic[0]}, {generic[1]}, {generic[2]}")
print(f"  change after one full step: {period_error:.1e} eV")
for name in ("body", "face"):
    for s, value in zip(SHIFTS[name], direct[name]):
        print(f"  {name} set, shift/h {s[0]} {s[1]} {s[2]}: {value:.7f} eV")
    print(f"  {name} average: {average[name]:.7f} eV; "
          f"survivor series: {predicted[name]:.7f} eV")
    print(f"  {name} average minus mean: "
          f"{(average[name] - mean_energy) * 1e3:.5f} meV")
print(f"  unshifted minus mean: {(direct['none'][0]-mean_energy)*1e3:.4f} meV")
print(f"Peak-to-peak ripple over {SAMPLES**3} sampled positions:")
for name in ripple:
    print(f"  {name}: {ripple[name] * 1e3:.5f} meV")
print(f"fine-grid spacing: {BOX / FINE:.3f} angstrom")
print(f"fine-grid reference energy: {reference:.6f} eV")
print(f"fine-grid change on moving: {abs(reference-reference_moved):.1e} eV")
print(f"bias left by averaging: {bias * 1e3:.3f} meV")
print("success")
```

Running it gives:

```
well depth: 80.0 eV; well range: 0.70 angstrom
grid spacing h: 0.50 angstrom; points per axis: 12
box edge: 6.00 angstrom
Shortest surviving |G| in units of 2 pi/h:
  none: 1.0000; same point count, simple cubic: 1.0000
  body: 1.4142; same point count, simple cubic: 1.2599
  face: 1.7321; same point count, simple cubic: 1.5874
Gaussian integral, width w: 0.40 angstrom; q = 1.8062e-03
  relative error, none: 1.0876e-02; leading term: 1.0837e-02
  relative error, body: 3.9147e-05; leading term: 3.9147e-05
  relative error, face: 4.7201e-08; leading term: 4.7137e-08
Fourier coefficients of the eigenvalue:
  mean c(000): -21.992773 eV
  c(1, 0, 0): -141.7 meV
  c(1, 1, 0): -4.289 meV
  c(1, 1, 1): -0.2274 meV
  c(2, 0, 0): 1.086 meV
Generic position R/h: 0.13, -0.21, 0.34
  change after one full step: 1.8e-14 eV
  body set, shift/h 0.0 0.0 0.0: -22.1025953 eV
  body set, shift/h 0.5 0.5 0.5: -21.8775527 eV
  body average: -21.9900740 eV; survivor series: -21.9900740 eV
  body average minus mean: 2.69854 meV
  face set, shift/h 0.0 0.0 0.0: -22.1025953 eV
  face set, shift/h 0.0 0.5 0.5: -22.2721953 eV
  face set, shift/h 0.5 0.0 0.5: -22.0168760 eV
  face set, shift/h 0.5 0.5 0.0: -21.5906141 eV
  face average: -21.9955702 eV; survivor series: -21.9955702 eV
  face average minus mean: -2.79763 meV
  unshifted minus mean: -109.8227 meV
Peak-to-peak ripple over 512 sampled positions:
  none: 1701.21262 meV
  x only: 1136.96309 meV
  body: 68.54402 meV
  face: 14.84931 meV
fine-grid spacing: 0.250 angstrom
fine-grid reference energy: -20.943299 eV
fine-grid change on moving: 3.7e-06 eV
bias left by averaging: -1049.473 meV
success
```
